\section*{Lyman-alpha of doubly ionized lithium, scaled from hydrogen}

\section*{Question and data}

A lithium atom has lost two of its three electrons. The parts below ask for the line emitted when the remaining electron falls from 2p to 1s, and for the trust that can be placed in the answer when the ion sits in the hot plasma of a light source.

Data: the Rydberg energy is $\mathrm{Ry}=13.605693$ eV, $hc=1239.8420$ eV nm, the Bohr radius is $a_0=0.0529$ nm, and $\alpha$ is the fine-structure constant. The integral
\begin{equation}
\int_0^\infty r^k e^{-br}\,dr=\frac{k!}{b^{k+1}}
\label{int}
\end{equation}
may be used. Further numerical values are in the numerical output.

\section*{(a) The scaling law}

\textbf{Question.} Write the Hamiltonian of one electron bound to a fixed point nucleus of charge $Z$ in Rydberg atomic units. Show how its levels depend on $Z$, and state which charge belongs to this ion.

\textbf{Answer.} Without relativity, the Hamiltonian is
\begin{equation}
H=-\frac{\hbar^2}{2m_e}\nabla^2-\frac{Ze^2}{4\pi\varepsilon_0 r}.
\end{equation}
Measure lengths in $a_0$. The kinetic prefactor becomes $\hbar^2/(2m_ea_0^2)=1$ Ry, and the potential prefactor becomes $Ze^2/(4\pi\varepsilon_0a_0)=2Z$ Ry. In Rydberg units, therefore,
\begin{equation}
H_Z=-\nabla^2-\frac{2Z}{r}.
\end{equation}
Now set $\mathbf r=\boldsymbol\rho/Z$. Each derivative with respect to $r$ brings a factor $Z$, and $1/r=Z/\rho$, so
\begin{equation}
H_Z=-Z^2\nabla_\rho^2-\frac{2Z^2}{\rho}
=Z^2\left(-\nabla_\rho^2-\frac{2}{\rho}\right).
\end{equation}
The bracket is the hydrogen Hamiltonian. Angles are untouched, so the labels s and p carry over, and each level obeys $E(Z)=Z^2E(1)$. One factor of $Z$ comes from the stronger attraction. The other comes from the orbit, which is smaller by $1/Z$.

The charge in the potential is that of the nucleus, $Z=3$. The net charge of the ion, 2, already includes the remaining electron, which does not repel itself.

With two electrons there would be a repulsion $2/r_{12}$. The same substitution turns it into $Z^2\,[2/(Z\rho_{12})]$, and the bracket still contains $Z$. The simple $Z^2$ law therefore does not carry over to Li$^+$ or to neutral lithium.

\section*{(b) The photon energy}

\textbf{Question.} Verify the 1s and 2p levels by substitution and find the photon energy for hydrogen and for the lithium ion.

\textbf{Answer.} Write the radial function as $R=u/r$. The radial equation is then
\begin{equation}
-u''+\frac{l(l+1)}{r^2}u-\frac{2Z}{r}u=Eu .
\label{radial}
\end{equation}
For 1s take $l=0$ and $u=re^{-Zr}$. Then $u'=(1-Zr)e^{-Zr}$ and $u''=(-2Z+Z^2r)e^{-Zr}$, so the left side is
\begin{equation}
(2Z-Z^2r-2Z)e^{-Zr}=-Z^2u .
\end{equation}
For 2p take $l=1$ and $u=r^2e^{-Zr/2}$. Here $u'=(2r-Zr^2/2)e^{-Zr/2}$ and $u''=(2-2Zr+Z^2r^2/4)e^{-Zr/2}$. The left side is
\begin{equation}
\left(-2+2Zr-\tfrac14Z^2r^2+2-2Zr\right)e^{-Zr/2}=-\tfrac14Z^2u .
\end{equation}
Both functions vanish at the origin, decay at large $r$ and have no node in between, so each is the lowest state for its $l$. The photon carries away the difference:
\begin{equation}
\Delta E=-\frac{Z^2}{4}-(-Z^2)=\frac34Z^2\ \mathrm{Ry}.
\label{gap}
\end{equation}
For hydrogen this is $0.75$ Ry, or 10.2043 eV. For the lithium ion it is $9\times0.75=6.75$ Ry, or $6.75\times13.605693=91.8384$ eV.

A numerical solution of (\ref{radial}) supports the scaling without assuming it. Second derivatives were replaced by differences on one grid, with step $h=0.004$ and outer radius 40 in units of $a_0$, for both charges. For $Z=3$ the levels are $-8.99968$ and $-2.25001$ Ry, and the ratio of the two transition energies is 8.99961.

The small error of the 1s level can be derived. Inserting $u_j=jq^j$ at $r=jh$ into the difference equation gives $1/q-q=2Zh$ and $E=(2-q-1/q)/h^2$. Hence
\begin{equation}
E=-\frac{2}{h^2}\left(\sqrt{1+Z^2h^2}-1\right)\approx-Z^2+\frac{Z^4h^2}{4}.
\end{equation}
The last term is 0.00032 Ry for $Z=3$, which is the deviation found.

\section*{(c) The wavelength}

\textbf{Question.} Find the vacuum wavelength of the lithium line. Compare it with the same line of the one-electron ions with $Z=2$ and $Z=4$.

\textbf{Answer.} From $\lambda=hc/\Delta E$,
\begin{equation}
\lambda=\frac{1239.8420\ \text{eV nm}}{91.8384\ \text{eV}}=13.5003\ \text{nm}.
\end{equation}
The line lies at about 13.5 nm, in the extreme ultraviolet. Since energy grows as $Z^2$, wavelength falls as $1/Z^2$. The ideal hydrogen value, 121.502 nm, divided by 9 gives the same result within rounding.

For $Z=2$ the wavelength is 30.376 nm, and for $Z=4$ it is 7.594 nm. The steps between neighbouring charges are large, so this line cannot be tuned to a chosen wavelength by a small change of $Z$. Inserting the net ion charge 2 for lithium would give the 30.376 nm line of He$^+$.

\section*{(d) A nucleus that moves}

\textbf{Question.} The nucleus has a finite mass $M$. Find the correction to the photon energy, and say how a measured hydrogen line should be scaled.

\textbf{Answer.} The relative motion of two particles has the inverse mass $1/m_e+1/M$. The kinetic term is therefore multiplied by $\kappa=1+m_e/M$:
\begin{equation}
H=-\kappa\nabla^2-\frac{2Z}{r}.
\end{equation}
Set $\mathbf r=\kappa\boldsymbol\rho$. The kinetic term acquires $\kappa/\kappa^2=1/\kappa$ and the potential acquires $1/\kappa$, so all levels of this Hamiltonian are divided by $\kappa$.

With the mean lithium atomic mass of 6.94 u, less three electron masses, $1/\kappa=0.99992094$. The photon energy changes by
\begin{equation}
91.8384\ \text{eV}\times(0.99992094-1)=-7.26\ \text{meV}.
\end{equation}
A measured hydrogen energy already contains hydrogen's own factor $1/\kappa_{\rm H}$. Relativity, whose shifts grow faster than $Z^2$, is left to part (e). Without it the scaling is
\begin{equation}
\Delta E_{\rm Li}=9\,\frac{\kappa_{\rm H}}{\kappa_{\rm Li}}\,\Delta E_{\rm H}.
\end{equation}
The proton is lighter than the lithium nucleus, so $\kappa_{\rm H}>\kappa_{\rm Li}$. Multiplication by 9 alone would give an energy slightly too low.

\section*{(e) Relativity}

\textbf{Question.} To order $\alpha^2$, the Dirac equation adds three terms to $H_Z$. In Rydberg units they are
\begin{equation}
-\frac{\alpha^2}{4}T^2,\qquad
\pi Z\alpha^2\delta^3(\mathbf r),\qquad
\frac{\alpha^2Z}{r^3}\,\mathbf L\cdot\mathbf S ,
\label{rel}
\end{equation}
where $T=-\nabla^2$ and angular momenta are in units of $\hbar$. The contact term is the second and spin-orbit coupling the third. Find the shift and splitting of the line to first order.

\textbf{Answer.} The first term comes from the expansion of the relativistic kinetic energy, whose correction is $-p^4/(8m_e^3c^2)=-T^2/(2m_ec^2)$, with $m_ec^2=2\,\mathrm{Ry}/\alpha^2$. On an eigenfunction $T\psi=(E+2Z/r)\psi$, so $\langle T^2\rangle=\langle(E+2Z/r)^2\rangle$.

\emph{The 1s level.} By (\ref{int}), normalization gives $u^2=4Z^3r^2e^{-2Zr}$. Then $\langle1/r\rangle=Z$ and $\langle1/r^2\rangle=2Z^2$, so
\begin{equation}
\langle T^2\rangle=Z^4-4Z^3\cdot Z+4Z^2\cdot2Z^2=5Z^4 .
\end{equation}
The density at the nucleus is $(u/r)^2/4\pi=Z^3/\pi$, which makes the contact term $+\alpha^2Z^4$. Spin-orbit coupling vanishes for $l=0$. The total shift is
\begin{equation}
\delta E_{1s}=\left(-\tfrac54+1\right)\alpha^2Z^4=-\tfrac14\alpha^2Z^4 .
\end{equation}

\emph{The 2p level.} Now $u^2=(Z^5/24)\,r^4e^{-Zr}$. From (\ref{int}), $\langle1/r\rangle=Z/4$, $\langle1/r^2\rangle=Z^2/12$ and $\langle1/r^3\rangle=Z^3/24$. With $E=-Z^2/4$,
\begin{equation}
\langle T^2\rangle=\frac{Z^4}{16}-Z^3\cdot\frac Z4+4Z^2\cdot\frac{Z^2}{12}=\frac{7}{48}Z^4 ,
\end{equation}
and the kinetic shift is $-\frac{7}{192}\alpha^2Z^4$. The density at the nucleus is zero, so there is no contact term. From
\begin{equation}
\mathbf L\cdot\mathbf S=\tfrac12\left[j(j+1)-l(l+1)-s(s+1)\right]
\end{equation}
one finds $\frac12$ for $j=\frac32$ and $-1$ for $j=\frac12$. Thus
\begin{align}
\delta E_{3/2}&=\left(-\tfrac{7}{192}+\tfrac{1}{48}\right)\alpha^2Z^4=-\tfrac1{64}\alpha^2Z^4,\\
\delta E_{1/2}&=\left(-\tfrac{7}{192}-\tfrac1{24}\right)\alpha^2Z^4=-\tfrac5{64}\alpha^2Z^4 .
\end{align}
For $Z=3$, these three level shifts were tested against the closed Dirac energies and agree within one part in a thousand of each shift.

Subtracting $\delta E_{1s}$ gives the line shifts, with $\alpha^2Z^4\,\mathrm{Ry}=58.7$ meV for lithium:
\begin{align}
j=\tfrac32:&\quad \tfrac{15}{64}\alpha^2Z^4\,\mathrm{Ry}=13.75\ \text{meV},\\
j=\tfrac12:&\quad \tfrac{11}{64}\alpha^2Z^4\,\mathrm{Ry}=10.09\ \text{meV}.
\end{align}
Both are positive because 1s is lowered more than 2p. The splitting is 3.67 meV. If all 2p states are equally populated and decay at equal rates, the weights follow the number of states, $2j+1=4$ and 2. The mean shift is $(2\times13.75+10.09)/3=12.53$ meV.

Together with part (d), the line energy is
\begin{equation}
91.8384-0.00726+0.01253=91.8437\ \text{eV},
\end{equation}
or 13.4995 nm. The two corrections partly cancel. Quantum electrodynamics is still missing. An order-of-size estimate, $\alpha^3Z^4\ln[1/(Z\alpha)^2]$ Ry, is 3.3 meV, equivalent to about 0.0005 nm, so the last digit of the corrected wavelength is not secure. The value 13.50 nm is unaffected.

Relative to the photon energy, the relativistic shift grows as $(Z\alpha)^2$ to leading order. The $Z^2$ law is thus good for light one-electron ions and worsens steadily for heavy ones.

\section*{(f) The ion in a source plasma}

\textbf{Question.} Take an ion temperature of 15 eV and an ion density of $10^{18}$ cm$^{-3}$. Estimate the Doppler width and the shift due to the electric field of a neighbouring ion. Does the line stay within a mirror band of 2\% full width centred at 13.5 nm?

\textbf{Answer.} \emph{Doppler width.} An ion with velocity $v$ towards the observer emits at $E=E_0(1+v/c)$ to first order. The thermal distribution $e^{-Mv^2/2kT}$, where $M$ is now the ion mass, falls to half its peak at $v=\pm\sqrt{2\ln2\,kT/M}$. The full width at half maximum is therefore
\begin{equation}
\Delta E_D=E_0\sqrt{\frac{8\ln2\;kT}{Mc^2}} .
\end{equation}
With $Mc^2\approx6.46\times10^9$ eV, the root is $1.13\times10^{-4}$ and the width is 10.4 meV. This broadens the line symmetrically to first order and does not move its centre.

\emph{Field of a neighbour.} A sphere containing one ion on average has radius $R=(3/4\pi n)^{1/3}=6.20$ nm. Place a bare lithium nucleus at that distance. With $e^2/(4\pi\varepsilon_0)=2a_0\,\mathrm{Ry}=1.44$ eV nm,
\begin{equation}
F=\frac{3\times1.44}{6.20^2}\ \text{V/nm}=1.12\ \text{MV/cm}.
\end{equation}
A field along $z$ adds $eFz$, which couples 2s to the 2p state with $m=0$. The normalized functions are $u_{2s}=(Z^{3/2}/\sqrt2)\,r(1-Zr/2)e^{-Zr/2}$ and $u_{2p}=(Z^{5/2}/\sqrt{24})\,r^2e^{-Zr/2}$. The angular integral is $1/\sqrt3$, so in units of $a_0$
\begin{align}
\langle2s|z|2p\rangle
&=\frac{1}{\sqrt3}\,\frac{Z^4}{\sqrt{48}}\int_0^\infty\left(r^4-\frac{Zr^5}{2}\right)e^{-Zr}dr\\
&=\frac{Z^4}{12}\left(\frac{24}{Z^5}-\frac{60}{Z^5}\right)=-\frac3Z .
\end{align}
Let $w=3eFa_0/Z$. If the two levels start a distance $\delta$ apart, the coupled energies are $\delta/2\pm\sqrt{\delta^2/4+w^2}$. Each level moves by $\sqrt{\delta^2/4+w^2}-\delta/2\le w$, with equality for $\delta=0$. In this two-level model the shift at the chosen field is at most $w=5.9$ meV. This gives an order of size, not an upper limit for the plasma. If the ions are placed at random, the chance of finding no neighbour within $R$ is $e^{-1}$, so about 63\% of them have a closer neighbour, whose field is stronger.

\emph{Comparison with the band.} The band runs from 13.365 to 13.635 nm, and half of it is 918 meV in energy. The sizes found are 7.26 meV (nuclear motion), 12.53 meV (relativity), 3.3 meV (electrodynamics), 10.4 meV (Doppler) and 5.9 meV (field). Even added without regard to sign they make 39.4 meV, about 4\% of the half band. With the effects estimated here, the line stays well inside.

\emph{Relation to real sources.} The temperature and density are rough typical values for a hot lithium plasma, and the 2\% band is a rough figure for a set of multilayer mirrors. Real plasmas break the assumption of an isolated ion at rest. At the stated density a neighbour at the distance $R$ changes the wavelength by at most about 0.001 nm in the model above. At ten times the density and the same ion charge, $F\propto n^{2/3}$ raises the bound to about 28 meV, still small beside 918 meV. A flow along the line of sight at speed $v$ shifts the line by the fraction $v/c$ to first order, and it would take about 1\% of the speed of light to carry the line centre out of the band.

Self-absorption in a dense plasma can alter the line's shape and brightness, and it has not been estimated here. Nor does the position of the line say how much light a source delivers. That depends on how many ions are in the one-electron charge state, how many of these are excited, and how much of their light escapes.

\section*{Numbers as computed}
\begin{verbatim}
Nuclear charge of lithium: 3
Rydberg energy: 13.605693 eV
Planck constant times light speed: 1239.8420 eV nm
Hydrogen line energy: 0.75 Ry
Li2+ line energy: 6.75 Ry
Hydrogen line energy, converted: 10.2043 eV
Li2+ line energy, converted: 91.8384 eV
Hydrogen ideal wavelength: 121.502 nm
Li2+ ideal wavelength: 13.5003 nm
Ideal wavelength for Z = 2: 30.376 nm
Ideal wavelength for Z = 4: 7.594 nm
Grid 1s level, Z = 1: -1.00000 Ry
Grid 2p level, Z = 1: -0.25000 Ry
Grid 1s level, Z = 3: -8.99968 Ry
Grid 2p level, Z = 3: -2.25001 Ry
Grid energy ratio, Li2+ to hydrogen: 8.99961
Mean lithium atomic mass used: 6.94 u
Lithium nuclear-motion factor: 0.99992094
Nuclear-motion line shift: -7.26 meV
Relativistic shift, j = 1/2: 10.09 meV
Relativistic shift, j = 3/2: 13.75 meV
Weighted relativistic shift: 12.53 meV
Fine-structure splitting: 3.67 meV
Corrected line energy: 91.8437 eV
Corrected wavelength: 13.4995 nm
QED order-of-size estimate: 3.3 meV
Rough ion temperature: 15 eV
Rough ion density: 1.0e+18 cm^-3
Doppler full width: 10.4 meV
Mean ion-sphere radius: 6.20 nm
Estimated ion field: 1.12 MV/cm
Linear Stark shift bound: 5.9 meV
Mirror band: 13.365 to 13.635 nm
Half mirror band: 918 meV
Sum of estimated effect sizes: 39.4 meV
\end{verbatim}
